# MP2-F12 Intermediates V and X with a Complementary Auxiliary Basis, part 2

For a closed-shell determinant with real orthonormal orbitals, the task is to evaluate the coupling $V$ of the geminal function to the electron repulsion (hartree bohr) and the geminal overlap $X$ ($\mathrm{bohr}^2$), in Hartree atomic units:

$$
V_{kl,ij}=\langle kl|f\,\hat Q\,r_{12}^{-1}|ij\rangle,\qquad
X_{kl,ij}=\langle kl|f\,\hat Q\,f|ij\rangle . \tag{3}
$$

Indices $i,j,k,l,m,n$ denote occupied orbitals and $p,q$ any orbital of the orbital basis. In $\langle kl|K|ij\rangle$, electron 1 occupies $k,i$ and electron 2 occupies $l,j$. The geminal is

$$
f(r_{12})=-\frac{e^{-\gamma r_{12}}}{\gamma}
=-\frac1\gamma+r_{12}-\frac{\gamma r_{12}^2}{2}+\dots \tag{2}
$$

$\hat O$, $\hat V$ and $\hat R$ project onto the occupied orbitals, the virtual orbitals and the space outside the orbital basis; $\hat P=\hat O+\hat V$. The exact projector is

$$
\hat Q=(1-\hat O_1)(1-\hat O_2)(1-\hat V_1\hat V_2). \tag{4}
$$

A finite complementary basis (CABS), with functions $a'$ orthogonal to the orbital basis and projector $\hat C$, replaces $\hat R$:

$$
\tilde Q=1-\hat P_1\hat P_2-\hat O_1\hat C_2-\hat C_1\hat O_2 .
$$

With $K=r_{12}^{-1}$ for $V$ and $K=f$ for $X$, the working expression is

$$
A_{kl,ij}-S_{kl,ij}-M_{kl,ij}-M_{lk,ji}, \tag{12}
$$

$$
\begin{aligned}
A_{kl,ij}&=\langle kl|fK|ij\rangle,\\
S_{kl,ij}&=\sum_{pq}\langle kl|f|pq\rangle\langle pq|K|ij\rangle,\\
M_{kl,ij}&=\sum_{ma'}\langle kl|f|ma'\rangle\langle ma'|K|ij\rangle .
\end{aligned}
$$

Enlarging a nested complementary space can only lower the matrix $X$ or leave it unchanged. In an atom whose occupied orbitals have angular momenta up to $L$, complementary functions above $3L$ contribute nothing to $M$.

The mixed terms originate in

$$
\begin{aligned}
\langle kl|f\hat O_1K|ij\rangle
&=\sum_m\int d\mathbf r\,l(\mathbf r)j(\mathbf r)
F_{km}(\mathbf r)K_{mi}(\mathbf r),\\
F_{km}(\mathbf r)&=\int d\mathbf r'\,k(\mathbf r')m(\mathbf r')
f(|\mathbf r-\mathbf r'|),\\
K_{mi}(\mathbf r)&=\int d\mathbf r'\,m(\mathbf r')i(\mathbf r')
K(|\mathbf r-\mathbf r'|).
\end{aligned}\tag{9}
$$

For $k\ne l$, $i\ne j$, singlet (upper sign) and triplet (lower sign) elements of $V$, and likewise of $X$, are

$$
\tfrac12\left(V_{kl,ij}\pm V_{kl,ji}\pm V_{lk,ij}+V_{lk,ji}\right)
=V_{kl,ij}\pm V_{kl,ji}, \tag{8}
$$

The kernels are superpositions of attenuated Coulomb kernels:

$$
\frac{e^{-\gamma r}}r=\int_0^\infty\frac{\gamma^2s}{2}
e^{-\gamma^2s^2/4}\,\frac{\operatorname{erfc}(r/s)}r\,ds . \tag{14}
$$

$$
e^{-\gamma r}=\int_0^\infty\left(\frac{\gamma^3s^3}{4}-\gamma s\right)
e^{-\gamma^2s^2/4}\,\frac{\operatorname{erfc}(r/s)}r\,ds . \tag{15}
$$

### A closed form for checking the integrals

Take two normalized $s$-type Gaussian densities at the same centre, with exponents $p$ and $q$. In each Cartesian direction their variances are $1/(2p)$ and $1/(2q)$. The difference of two independent Gaussian positions is Gaussian, and its variance is the sum. The density of $\mathbf r_1-\mathbf r_2$ therefore has exponent

$$
\rho=\frac{pq}{p+q},
$$

and the average of a kernel is

$$
\langle K\rangle=\frac{4\rho^{3/2}}{\sqrt\pi}\int_0^\infty r^2K(r)e^{-\rho r^2}\,dr .
$$

For $K=e^{-\gamma r}/r$, define

$$
G_0=\int_0^\infty e^{-\gamma r-\rho r^2}dr,\qquad
G_1=\int_0^\infty re^{-\gamma r-\rho r^2}dr .
$$

Integrating the derivative of the common exponential from zero to infinity gives $-1=-\gamma G_0-2\rho G_1$, so $G_1=(1-\gamma G_0)/(2\rho)$. Completing the square gives

$$
G_0=\frac{\sqrt\pi}{2\sqrt\rho}\,w(a),\qquad
a=\frac{\gamma}{2\sqrt\rho},\qquad
w(a)=e^{a^2}\operatorname{erfc}(a).
$$

Therefore

$$
\left\langle\frac{e^{-\gamma r}}r\right\rangle
=\frac{2\sqrt\rho}{\sqrt\pi}(1-\gamma G_0)
=2\sqrt{\frac\rho\pi}-\gamma w(a). \tag{16}
$$

Differentiate with respect to $\gamma$ and change the sign, using $w'(a)=2aw(a)-2/\sqrt\pi$ and $da/d\gamma=1/(2\sqrt\rho)$:

$$
\langle e^{-\gamma r}\rangle=w(a)+a\,w'(a)
=(1+2a^2)w(a)-\frac{2a}{\sqrt\pi}. \tag{17}
$$

As a numerical case, take orbital exponents $1.7$ and $0.45\ \mathrm{bohr}^{-2}$ and $\gamma=1\ \mathrm{bohr}^{-1}$. Squaring each orbital doubles its exponent, so $p=3.4$ and $q=0.9$, and $\rho=3.06/4.3=0.7116\ \mathrm{bohr}^{-2}$. The Coulomb average $2\sqrt{\rho/\pi}$ is $0.9519\ \mathrm{bohr}^{-1}$, and the average of $e^{-\gamma r}/r$ is $0.3808\ \mathrm{bohr}^{-1}$. Equation (16), with one more digit kept, then gives $w(a)=0.95188-0.38080=0.57108$. With $a^2=1/(4\rho)=0.3513$, equation (17) becomes

$$
\langle e^{-\gamma r}\rangle=1.7026\times0.57108-0.6688=0.3035 .
$$

The superposition over attenuated Coulomb integrals gives the same number.

### Dependence on the geminal exponent

Adding a constant $c$ to $f$ leaves $V$ and $X$ unchanged. The pair $|kl\rangle$ lies in the range of $\hat P_1\hat P_2$, and it is orthogonal to the ranges of $\hat O_1\hat C_2$ and $\hat C_1\hat O_2$. Hence $\tilde Q|kl\rangle=0$ for a finite complementary basis as well, and $c|kl\rangle$ drops out.

This fixes the limit $\gamma\to0$. In equation (2) the term $-1/\gamma$ has no effect, and the geminal may be replaced by $r_{12}$. The intermediates tend to

$$
V_{kl,ij}\to\langle kl|r_{12}\hat Qr_{12}^{-1}|ij\rangle,\qquad
X_{kl,ij}\to\langle kl|r_{12}\hat Qr_{12}|ij\rangle .
$$

The analytic terms and the orbital-pair sums do not remain finite separately. The mixed terms do, because the constant in $f$ contributes only $\langle kl|ma'\rangle=0$ to them. The analytic part of $V$ contains $-\gamma^{-1}\langle kl|r_{12}^{-1}|ij\rangle$, and that of $X$ contains $\gamma^{-2}\langle kl|ij\rangle$. The orbital-pair sums cancel these. The divergent terms do not appear at all if one uses

$$
\bar f=f+\frac1\gamma=\frac{1-e^{-\gamma r_{12}}}{\gamma}
$$

throughout. Its analytic kernels are

$$
\frac{\bar f}{r_{12}}=\frac{1-e^{-\gamma r_{12}}}{\gamma r_{12}},\qquad
\bar f^2=\frac{1-2e^{-\gamma r_{12}}+e^{-2\gamma r_{12}}}{\gamma^2}.
$$

The cancellation of the divergent terms is avoided numerically only if these kernels are evaluated as single functions; assembling them from separately computed integrals of the exponentials brings it back. A finite cancellation between the analytic term and the sums remains. For a diffuse pair with typical $r_{12}$ well above $1/\gamma$, where $f$ is small and $\bar f$ is close to $1/\gamma$, the shift enlarges it, so $\bar f$ is an advantage for small $\gamma$ and not in general. The sums must be formed with $\bar f$ too. Changing the geminal in the analytic term alone changes the result, in $V$ by $\gamma^{-1}\langle kl|r_{12}^{-1}|ij\rangle$.

For large $\gamma$ at a fixed orbital basis, the geminal is concentrated near coalescence. The kernels have the volume integrals

$$
\begin{aligned}
\int\frac{e^{-\gamma r}}{\gamma r}\,d\mathbf r&=\frac{4\pi}{\gamma^3},\\
\int\frac{e^{-\gamma r}}{\gamma}\,d\mathbf r&=\frac{8\pi}{\gamma^4},\\
\int\frac{e^{-2\gamma r}}{\gamma^2}\,d\mathbf r&=\frac{\pi}{\gamma^5}.
\end{aligned}
$$

Each subtracted term of $V$ contains $f$ once inside a separate integral and is of order $\gamma^{-4}$. Each subtracted term of $X$ contains two such integrals and is of order $\gamma^{-8}$. To leading order the analytic terms alone remain:

$$
V_{kl,ij}\to-\frac{4\pi}{\gamma^3}\int klij\,d\mathbf r,\qquad
X_{kl,ij}\to\frac{\pi}{\gamma^5}\int klij\,d\mathbf r .
$$

These limits check the sign and the powers of $\gamma$ in an implementation, but only at very large $\gamma$. The relative correction to $V$ is of order $1/\gamma$: for the $1s1s$ pair of beryllium in cc-pVDZ, the ratio of $V$ to its limit is about $0.73$ at $\gamma=30\ \mathrm{bohr}^{-1}$ and $0.98$ at $\gamma=480\ \mathrm{bohr}^{-1}$. If the overlap integral of the four orbitals vanishes, the next order must be considered.

### Building the complementary basis

Join the functions of the orbital basis and the auxiliary functions, and let $\mathbf S$ be the overlap matrix of the union. The columns of $\mathbf c$ hold the orbital coefficients, padded with zeros for the auxiliary functions, and $\mathbf c^{\mathsf T}\mathbf S\mathbf c=\mathbf1$. The columns of $\mathbf E$ select the auxiliary functions. Their part outside the orbital basis is

$$
\mathbf B=\mathbf E-\mathbf c\,\mathbf c^{\mathsf T}\mathbf S\mathbf E .
$$

Multiplication from the left by $\mathbf c^{\mathsf T}\mathbf S$ gives zero, which is the required orthogonality. Diagonalize $\mathbf B^{\mathsf T}\mathbf S\mathbf B=\mathbf U\boldsymbol\Lambda\mathbf U^{\mathsf T}$, discard eigenvalues below a small threshold, and set

$$
\mathbf c'=\mathbf B\mathbf U\boldsymbol\Lambda^{-1/2}.
$$

Then $\mathbf c'^{\mathsf T}\mathbf S\mathbf c'=\mathbf1$. The discarded directions are almost contained in the orbital basis or in the other auxiliary functions. Keeping them would make the coefficients grow as the inverse square root of a small eigenvalue, and the rounding error in the orthonormality of the new functions grow as the inverse of that eigenvalue.

The occupied projector in $\hat Q$ must include frozen core orbitals, even when no core pair is correlated. Otherwise the geminal could place an electron in a filled core orbital. The sums over $m$, $p$ and $q$ include them for the same reason. If virtual orbitals are deleted from the conventional calculation, they no longer belong to $\hat V$. They must then be made available to the complementary basis, because they now lie in the range of $\hat R$.

### Beryllium

The example is the beryllium atom at the RHF/cc-pVDZ level, with energy $-14.5723$ hartree and 14 orbital basis functions. The geminal exponent is $\gamma=1\ \mathrm{bohr}^{-1}$, and both occupied orbitals, $1s$ and $2s$, are included. The complementary basis is generated from 16 $s$ functions. For $V$, in hartree bohr, the terms are as follows; "mixed" means $M_{kl,ij}+M_{lk,ji}$.

| $kl,ij$ | analytic | pair sum | mixed |
|---|---:|---:|---:|
| $1s1s,1s1s$ | $-1.513758$ | $-1.317249$ | $-0.098320$ |
| $2s2s,2s2s$ | $-0.044555$ | $-0.037402$ | $-0.000470$ |
| $1s2s,1s2s$ | $-0.099146$ | $-0.076888$ | $-0.017052$ |
| $1s2s,2s1s$ | $-0.023392$ | $-0.013521$ | $-0.007853$ |

Both sums are subtracted, so their negative values enter with a positive sign. For the core pair,

$$
V_{1s1s,1s1s}=-1.51376+1.31725+0.09832=-0.09819\ \text{hartree bohr}.
$$

The other totals, in the order of the table, are $-0.00668$, $-0.00521$ and $-0.00202$ hartree bohr.

For $X$, in $\mathrm{bohr}^2$, the terms are:

| $kl,ij$ | analytic | pair sum | mixed |
|---|---:|---:|---:|
| $1s1s,1s1s$ | $0.349273$ | $0.328476$ | $0.011982$ |
| $2s2s,2s2s$ | $0.012751$ | $0.010383$ | $0.000169$ |
| $1s2s,1s2s$ | $0.027306$ | $0.020675$ | $0.005290$ |
| $1s2s,2s1s$ | $0.003771$ | $0.002550$ | $0.001168$ |

The core element is

$$
X_{1s1s,1s1s}=0.349273-0.328476-0.011982=0.008815\ \mathrm{bohr}^2 ,
$$

and the remaining totals are $0.002199$, $0.001341$ and $0.000053\ \mathrm{bohr}^2$. The lowest eigenvalue of the full matrix $X$ is $0.00108\ \mathrm{bohr}^2$. It is positive, as required for an overlap matrix of linearly independent functions.

Equation (8) combines the last two rows. For the $1s2s$ pair, $V$ is $-0.0052058-0.0020185=-0.00722$ hartree bohr in the singlet and $-0.0052058+0.0020185=-0.00319$ hartree bohr in the triplet. The triplet function vanishes when the electrons meet, and its coupling is smaller here. The corresponding values of $X$ are $0.001394$ and $0.001288\ \mathrm{bohr}^2$.

The tables show how accurate the separate terms must be. For the core pair, the analytic part is about 15 times the total in $V$ and about 40 times the total in $X$. A relative error of $10^{-4}$ in the analytic part alone would change these totals by about 0.15% and 0.4%. Fitting the geminal needs care for the same reason. If $f$ is replaced by a fit in the sums for $X$ but $f^2$ is kept exact, the fitting error of the sums has no counterpart in the analytic term that could cancel it.

The mixed terms are not uniformly small corrections. Without them, $V_{1s2s,1s2s}$ would be $-0.09915+0.07689=-0.02226$ hartree bohr, more than four times its actual value. For the $2s2s$ pair, the mixed contribution is about 7% of the total.

All these numbers belong to the cc-pVDZ basis, because $\hat Q$ itself depends on the orbital basis. In cc-pVTZ and cc-pVQZ, $V_{1s1s,1s1s}$ becomes $-0.0929$ and $-0.0693$, and $V_{2s2s,2s2s}$ becomes $-0.0039$ and $-0.0019$ hartree bohr. The element $X_{1s1s,1s1s}$ becomes $0.0080$ and $0.0052\ \mathrm{bohr}^2$, and $X_{1s2s,2s1s}$ changes sign. The cancellation sharpens: for the core pair in cc-pVQZ the analytic part is about 22 times the total in $V$ and 67 times the total in $X$. The mixed share of $V_{2s2s,2s2s}$ falls to about 3% and 0.2%.

### Errors of the two kinds of resolution

The reference values come from equation (4) applied in real space. The function $\hat Qf|kl\rangle$ is built point by point, with the occupied projections calculated from the potentials $F_{km}$ of equation (9), and is then integrated numerically. This procedure uses no complementary basis. The coefficients of the orbital pairs in that function are taken from the two-electron integrals. An error $\delta$ in one such coefficient affects the two sides of the comparison for $X$ differently: with a correct coefficient $c$, the squared norm of the pair function would change by $+\delta^2$, whereas the subtraction formula would change by $-2c\delta-\delta^2$. The two differ by $2\delta(c+\delta)$, which is of first order in $\delta$ for $c\ne0$ and vanishes only for $\delta=0$ or $\delta=-c$.

The largest deviations from the reference, over all elements, are:

| $s$ functions | $V$ (hartree bohr) | $X$ ($\mathrm{bohr}^2$) |
|---:|---:|---:|
| 4 | $1.6\times10^{-3}$ | $2.1\times10^{-4}$ |
| 8 | $5.3\times10^{-4}$ | $5.8\times10^{-5}$ |
| 16 | $1.2\times10^{-7}$ | $2.3\times10^{-8}$ |

The three sets are nested, and the test confirms that the matrix $X$ does not rise from one to the next. The drop between 8 and 16 functions is much larger than the one before. Adding auxiliary $p$ and $d$ functions increases the complementary basis from 16 to 51 functions and changes the mixed terms by less than $10^{-15}$ atomic units. This agrees with the limit $3L=0$ for occupied $s$ orbitals.

Resolving the analytic terms in the basis behaves differently. The next table gives the resolved value of $\langle kl|f/r_{12}|kl\rangle$ minus its analytic value, in hartree bohr, when the joined basis is restricted to angular momenta up to $\lambda_{\max}$.

| $\lambda_{\max}$ | $1s1s$ | $2s2s$ |
|---:|---:|---:|
| 0 | $0.0783$ | $0.0161$ |
| 1 | $0.0136$ | $0.0068$ |
| 2 | $0.0056$ | $0.0034$ |

With $d$ functions included, the remaining error is still 6% of the total $V$ for the core pair and 51% for the $2s2s$ pair. For $f^2$ at the same level, the errors are $-1.3\times10^{-4}$ and $-9.4\times10^{-4}\ \mathrm{bohr}^2$, or 1.5% and 43% of the respective totals of $X$. These negative signs are necessary, because a projection cannot increase the norm of $f|kl\rangle$.

The errors in this table contain both the missing angular momenta and the limited radial flexibility of the $p$ and $d$ functions, so they do not establish a convergence law. They do show the practical value of equation (12). With the analytic terms retained, 16 $s$ functions determine $V$ to about $10^{-7}$ hartree bohr for these orbitals. With the unit operator resolved, the larger joined basis of 65 functions leaves errors of several $10^{-3}$ hartree bohr. The numerical check that follows contains these comparisons.

## Computed results

```
gamma = 1.00 1/bohr
Be RHF/cc-pVDZ energy = -14.572338 hartree
orbital basis functions = 14, union = 65
projector identity, largest error = 6.7e-16
test Gaussians: exponents 1.7, 0.45 bohr^-2, rho = 0.711628
  <1/r (1/bohr)>: superposed 0.95187856, closed 0.95187856
  <exp(-g r)>: superposed 0.30352317, closed 0.30352317
  <exp(-2g r)>: superposed 0.11710050, closed 0.11710050
  <exp(-g r)/r (1/bohr)>: superposed 0.38079990, closed 0.38079990
V (hartree bohr): analytic, orbital-pair sum, mixed sum
  1s1s,1s1s: -1.5137578, -1.3172492, -0.0983203
  2s2s,2s2s: -0.0445550, -0.0374023, -0.0004703
  1s2s,1s2s: -0.0991457, -0.0768880, -0.0170519
  1s2s,2s1s: -0.0233920, -0.0135207, -0.0078528
V (hartree bohr): total, real-space reference
  1s1s,1s1s: -0.0981883, -0.0981882
  2s2s,2s2s: -0.0066824, -0.0066824
  1s2s,1s2s: -0.0052058, -0.0052057
  1s2s,2s1s: -0.0020185, -0.0020185
X (bohr^2): analytic, orbital-pair sum, mixed sum
  1s1s,1s1s: 0.3492728, 0.3284758, 0.0119823
  2s2s,2s2s: 0.0127512, 0.0103828, 0.0001693
  1s2s,1s2s: 0.0273057, 0.0206747, 0.0052897
  1s2s,2s1s: 0.0037709, 0.0025504, 0.0011677
X (bohr^2): total, real-space reference
  1s1s,1s1s: 0.0088146, 0.0088146
  2s2s,2s2s: 0.0021990, 0.0021990
  1s2s,1s2s: 0.0013413, 0.0013413
  1s2s,2s1s: 0.0000529, 0.0000529
lowest eigenvalue of X = 1.077e-03 bohr^2
largest error: s functions, CABS size, V (Eh bohr), X (bohr^2)
  4, 4, 1.6e-03, 2.1e-04
  8, 8, 5.3e-04, 5.8e-05
  16, 16, 1.2e-07, 2.3e-08
CABS size with p and d = 51
largest change from p and d CABS = 8.3e-16 a.u.
analytic terms against quadrature = 1.1e-08 a.u.
basis-resolved minus analytic, 1s1s and 2s2s diagonal:
  l<=0 f/r12 (Eh bohr): 0.078333, 0.016091
  l<=0 f^2 (bohr^2): -7.759e-03, -6.180e-03
  l<=1 f/r12 (Eh bohr): 0.013646, 0.006823
  l<=1 f^2 (bohr^2): -5.714e-04, -2.350e-03
  l<=2 f/r12 (Eh bohr): 0.005606, 0.003391
  l<=2 f^2 (bohr^2): -1.345e-04, -9.426e-04
```
